# How a ghost basis function lowers a one-electron energy: verification in Python

```python
# Ghost-function lowering (basis set superposition error), atomic units inside.
# psi_k, E_k: Ritz states of H in monomer basis A; g: ghost at distance R; s_k=<psi_k|g>;
# gp=(1-P_A)g/sqrt(1-s2), s2=sum s_k^2; V_k=<gp|H|psi_k>; gap=<gp|H|gp>-E_0; rho=(H-E_0)psi_0.
# Tested: V_0=<g|rho>/sqrt(1-s2); lam=E_0-E obeys
#   lam=V_0^2/(gap+lam-sum_{k>0}V_k^2/(E_k-E_0+lam)), lam ~ lam2=V_0^2/gap;
# for s Gaussians (a: smallest monomer exponent, b: ghost, p=a+b, mu=ab/p), at large R
#   lam/s_0^2=[mu(3-2mu R^2)-p/(bR)-E_0]^2/(3b/2-1/R-E_0) -> 4mu^4R^4/(3b/2-E_0);
# two-electron RHF: lam2=2F_ia^2/(F_aa-e_i-J_ia+3K_ia), i occupied, a=gp.
import numpy as np, sympy as sp, scipy.linalg as sla
from mpmath import mp, mpf
from scipy.constants import physical_constants as pc
from pyscf import gto
mp.dps = 300
EV = pc['Hartree energy in eV'][0]
ANG = 1e-10/pc['Bohr radius'][0]      # bohr per angstrom

def prim(a, za, b, zb, pot):          # overlap and H/overlap of normalized s primitives
    p = a+b; mu = a*b/p; d2 = (za-zb)**2; P = abs(a*za+b*zb)/p
    S = (2*mp.sqrt(a*b)/p)**mpf(1.5)*mp.exp(-mu*d2)
    if pot == 'coulomb':
        v = -mp.erf(mp.sqrt(p)*P)/P if P > 0 else -2*mp.sqrt(p/mp.pi)
    else:
        v = (P*P+3/(2*p))/2
    return S, mu*(3-2*mu*d2)+v

def matrices(fs, pot):
    n = len(fs); S = mp.zeros(n); H = mp.zeros(n)
    for i, (zi, ti) in enumerate(fs):
        for j, (zj, tj) in enumerate(fs):
            for ci, a in ti:
                for cj, b in tj:
                    s, f = prim(a, zi, b, zj, pot)
                    S[i, j] += ci*cj*s; H[i, j] += ci*cj*s*f
    return S, H

def func(z, terms):                   # normalized contraction, terms=(coef, exponent)
    t = [(mpf(c), mpf(a)) for c, a in terms]
    n = mp.sqrt(matrices([(mpf(z), t)], 'coulomb')[0][0, 0])
    return (mpf(z), [(c/n, a) for c, a in t])

def geneig(H, S):
    if S.rows == 1:
        return [H[0, 0]/S[0, 0]], mp.matrix([[1/mp.sqrt(S[0, 0])]])
    Li = mp.inverse(mp.cholesky(S)); M = Li*H*Li.T
    E, Q = mp.eigsy((M+M.T)/2)
    return [E[k] for k in range(S.rows)], Li.T*Q

def analyse(A, b, R, pot='coulomb'):
    n = len(A); SA, HA = matrices(A, pot); E, C = geneig(HA, SA)
    if C[n-1, 0] < 0: C = -C
    S, H = matrices(A+[func(R, [(1, b)])], pot)
    s = [sum(C[m, k]*S[m, n] for m in range(n)) for k in range(n)]
    h = [sum(C[m, k]*H[m, n] for m in range(n)) for k in range(n)]
    s2 = sum(x*x for x in s)
    V = [(h[k]-E[k]*s[k])/mp.sqrt(1-s2) for k in range(n)]
    eg = (H[n, n]-sum(2*s[k]*h[k]-s[k]**2*E[k] for k in range(n)))/(1-s2)
    return dict(E=E, C=C, S=S, H=H, s=s, s2=s2, V=V, eg=eg, gap=eg-E[0],
                lam2=V[0]**2/(eg-E[0]), lam=E[0]-min(geneig(H, S)[0]))

def ghost_mol(el, R, bas, gbas, spin):
    m = gto.M(atom=[[el, (0, 0, 0)], ['ghost-'+el, (0, 0, R)]], unit='Bohr', spin=spin,
              basis={el: bas, 'ghost-'+el: gbas}, verbose=0)
    return m, m.intor('int1e_ovlp'), m.intor('int1e_kin')+m.intor('int1e_nuc')

bas = gto.basis.load('6-31g', 'H')
A = [func(0, [(c, a) for a, c in sh[1:]]) for sh in bas]
beta = min(a for f in A for c, a in f[1]); alpha = beta
R3 = mpf(3.0*ANG); w = analyse(A, beta, R3); E0 = w['E'][0]
_, Sp, Hp = ghost_mol('H', float(R3), bas, [[0, [float(beta), 1.0]]], 1)
tonp = lambda M: np.array(M.tolist(), dtype=float)
assert np.abs(Sp-tonp(w['S'])).max() < 1e-10 and np.abs(Hp-tonp(w['H'])).max() < 1e-10

# residual by symbolic differentiation, integrals by Gauss-Legendre quadrature
r = sp.symbols('r', positive=True)
chi = [sum(float(c)*(2*float(a)/np.pi)**0.75*sp.exp(-float(a)*r**2) for c, a in f[1]) for f in A]
psi = sum(float(w['C'][m, 0])*chi[m] for m in range(len(A)))
rho = sp.lambdify(r, -sp.diff(r*psi, r, 2)/(2*r)-psi/r-float(E0)*psi, 'numpy')
x, wx = np.polynomial.legendre.leggauss(200)
rg = np.concatenate([1+x, 13.5+11.5*x]); wr = np.concatenate([wx, 11.5*wx])
t, wt = np.polynomial.legendre.leggauss(80)
bf, Rf = float(beta), float(R3)
gang = (2*bf/np.pi)**0.75*np.exp(-bf*(rg[:, None]**2+Rf**2-2*rg[:, None]*Rf*t))@wt
g_rho = 2*np.pi*np.sum(wr*rg**2*rho(rg)*gang)
assert abs(g_rho-float(w['V'][0]*mp.sqrt(1-w['s2']))) < 1e-9
for c in chi:
    assert abs(4*np.pi*np.sum(wr*rg**2*rho(rg)*sp.lambdify(r, c, 'numpy')(rg))) < 1e-9

print(f"1 hartree = {EV:.6f} eV; 1 bohr = {1/ANG:.6f} A")
print(f"H/6-31G, R = 3 A, ghost exponent b = {bf*ANG**2:.5f} A^-2")
print(f"E0 = {float(E0)*EV:.5f} eV, E1 = {float(w['E'][1])*EV:.5f} eV")
print(f"basis error E0-Eexact = {(float(E0)+0.5)*EV:.5f} eV")
print("primitive a(A^-2)  d_j  S_j  f_j(eV)  d*S*f(eV)")
for m, f in enumerate(A):
    for c, a in f[1]:
        s, hs = prim(a, 0, beta, R3, 'coulomb'); d = w['C'][m, 0]*c
        print(f"  {float(a)*ANG**2:.4f} {float(d):.5f} {float(s):.6f} "
              f"{float(hs-E0)*EV:.4f} {float(d*s*(hs-E0))*EV:.6f}")
print(f"<g|rho> by quadrature = {g_rho*EV:.6f} eV")
print(f"s0 = {float(w['s'][0]):.6f}, s1 = {float(w['s'][1]):.6f}, s2 = {float(w['s2']):.6f}")
print(f"V0 = {float(w['V'][0])*EV:.6f} eV, |V1| = {abs(float(w['V'][1]))*EV:.5f} eV")
print(f"<g|H|g> = {float(w['H'][2, 2])*EV:.5f} eV, eps_g = {float(w['eg'])*EV:.5f} eV")
print(f"gap = {float(w['gap'])*EV:.5f} eV")
print(f"lam2 = {float(w['lam2'])*EV:.5e} eV; lam exact = {float(w['lam'])*EV:.5e} eV"
      f" = {float(w['lam']):.5e} hartree")

p = alpha+beta; mu = alpha*beta/p
asym = lambda R: (mu*(3-2*mu*R*R)-p/(beta*R)-E0)**2/(3*beta/2-1/R-E0)
print(f"mu = {float(mu)*ANG**2:.5f} A^-2, limiting gap = {float(3*beta/2-E0)*EV:.4f} eV")
print("R(A) s0 lam(eV) lam/lam2-1 predicted lam/s0^2(eV) asympt(eV)")
for RA in (2, 3, 4, 6, 12):
    R = mpf(RA*ANG); u = analyse(A, beta, R); lam = u['lam']; dE = u['E'][1]-E0
    assert 0 < lam < E0+mpf(0.5)
    assert abs(lam*(u['gap']+lam-u['V'][1]**2/(dE+lam))/u['V'][0]**2-1) < mpf(10)**-200
    err = lam/u['lam2']-1; pred = (u['V'][1]**2/dE-u['lam2'])/u['gap']
    if RA >= 3:
        assert abs(err) < 0.05 and abs(err/pred-1) < 10*abs(pred)
    if RA == 12:
        assert abs(lam/u['s'][0]**2/asym(R)-1) < 1e-7
    print(f"{RA} {float(u['s'][0]):.4e} {float(lam)*EV:.4e} {float(err):.3e} {float(pred):.3e} "
          f"{float(lam/u['s'][0]**2)*EV:.4e} {float(asym(R))*EV:.4e}")
def ratio(RA):
    u = analyse(A, beta, mpf(RA*ANG)); return u['lam']/u['s'][0]**2
slope = mp.log(ratio(31)/ratio(29))/mp.log(mpf(31)/29)
lead = ratio(30)/(4*mu**4*mpf(30*ANG)**4/(3*beta/2-E0))
assert abs(slope-4) < 0.1 and abs(lead-1) < 0.03     # O(1/R) corrections remain
print(f"R = 30 A: dln(lam/s0^2)/dlnR = {float(slope):.4f}; ratio to R^4 law = {float(lead):.4f}")

for RA, tol in ((3, 5e-2), (4, 3e-3)):               # full 6-31G ghost atom
    _, S, H = ghost_mol('H', RA*ANG, bas, bas, 1)
    e, c = sla.eigh(H[:2, :2], S[:2, :2])
    G = np.vstack([-np.linalg.solve(S[:2, :2], S[:2, 2:]), np.eye(2)])
    v = G.T@H[:, :2]@c[:, 0]
    l2 = v@np.linalg.solve(G.T@(H-e[0]*S)@G, v); l = e[0]-sla.eigh(H, S)[0][0]
    assert abs(l/l2-1) < tol
    print(f"full ghost atom R = {RA} A: lam2 = {l2*EV:.5e} eV, lam = {l*EV:.5e} eV")

a1 = 8/(9*mp.pi); A1 = [func(0, [(1, a1)])]; E1g = matrices(A1, 'coulomb')[1][0, 0]
assert abs(E1g+4/(3*mp.pi)) < mpf(10)**-200
fR = lambda R: prim(a1, 0, mpf(1), R, 'coulomb')[1]-E1g
lo, hi = mpf(2), mpf(4)
assert fR(lo) > 0 > fR(hi)
for _ in range(120):
    mid = (lo+hi)/2
    if fR(mid) > 0: lo = mid
    else: hi = mid
un = analyse(A1, 1, lo); uf = analyse(A1, 1, mpf(2*ANG))
assert abs(un['lam']) < mpf(10)**-60 and un['s'][0] > 0.1
assert uf['lam'] > 1e-6 and uf['s'][0] < un['s'][0]
print(f"one Gaussian a = {float(a1)*ANG**2:.4f} A^-2, b = {ANG**2:.4f} A^-2, E0 = {float(E1g)*EV:.4f} eV")
print(f"  node R = {float(lo)/ANG:.4f} A: s0 = {float(un['s'][0]):.4f}, lam = {float(un['lam'])*EV:.1e} eV")
print(f"  R = 2 A: s0 = {float(uf['s'][0]):.4f}, lam = {float(uf['lam'])*EV:.4e} eV")

ux = analyse([func(0, [(1, 0.5)])], 0.3, mpf(0.5*ANG), 'ho')
ud = analyse([func(0, [(1, 0.4)])], 0.3, mpf(0.5*ANG), 'ho')
assert abs(ux['lam']) < mpf(10)**-200 and abs(ux['E'][0]-1.5) < mpf(10)**-200
assert 1e-4 < ud['lam'] < ud['E'][0]-1.5
print(f"oscillator hw = {EV:.4f} eV, b = {0.3*ANG**2:.4f} A^-2, R = 0.5 A")
for name, a, u in (('exact', 0.5, ux), ('detuned', 0.4, ud)):
    print(f"  {name} a = {a*ANG**2:.4f} A^-2: s0 = {float(u['s'][0]):.4f}, lam = {float(u['lam'])*EV:.3e} eV")

def fock(h, eri, c):
    D = np.outer(c, c)
    return h+2*np.einsum('pqrs,rs->pq', eri, D)-np.einsum('prqs,rs->pq', eri, D)
def rhf(h, S, eri):
    c = sla.eigh(h, S)[1][:, 0]
    for _ in range(300):
        c = sla.eigh(fock(h, eri, c), S)[1][:, 0]
    F = fock(h, eri, c)
    assert np.abs(F@c-(c@F@c)*(S@c)).max() < 1e-10
    return c@(h+F)@c, c
hb = gto.basis.load('cc-pvdz', 'He')
bHe = min(q[0] for sh in hb if sh[0] == 0 for q in sh[1:])
m, S, h = ghost_mol('He', 3*ANG, hb, [[0, [bHe, 1.0]]], 0)
eri = m.intor('int2e'); n = m.nao-1
assert n == 5
Em, cm = rhf(h[:n, :n], S[:n, :n], eri[:n, :n, :n, :n]); Ed, _ = rhf(h, S, eri)
ci = np.append(cm, 0.0); ca = np.append(-np.linalg.solve(S[:n, :n], S[:n, n]), 1.0)
ca /= np.sqrt(ca@S@ca); F = fock(h, eri, ci)
J = np.einsum('pqrs,p,q,r,s', eri, ci, ci, ca, ca); K = np.einsum('pqrs,p,q,r,s', eri, ci, ca, ci, ca)
Fia = ci@F@ca; bare = ca@F@ca-ci@F@ci; gap = bare-J+3*K; lam = Em-Ed
assert abs(lam/(2*Fia**2/gap)-1) < 5e-3 and abs(lam/(2*Fia**2/bare)-1) > 5e-2
assert abs(J*3*ANG-1) < 1e-2
print(f"He RHF/cc-pVDZ, R = 3 A, b = {bHe*ANG**2:.4f} A^-2, E0 = {Em*EV:.5f} eV")
print(f"  |s0| = {abs(ci@S[:, n]):.5f}, |F_ia| = {abs(Fia)*EV:.6f} eV")
print(f"  F_aa = {ca@F@ca*EV:.4f} eV, e_i = {ci@F@ci*EV:.4f} eV")
print(f"  J = {J*EV:.4f} eV, K = {K*EV:.2e} eV, 1/R = {EV/(3*ANG):.4f} eV")
print(f"  bare gap = {bare*EV:.4f} eV, relaxed gap = {gap*EV:.4f} eV")
print(f"  lam2 bare = {2*Fia**2/bare*EV:.4e} eV, lam2 relaxed = {2*Fia**2/gap*EV:.4e} eV")
print(f"  lam SCF = {lam*EV:.4e} eV = {lam:.4e} hartree")
print("OK")
```

Running it gives:

```
1 hartree = 27.211386 eV; 1 bohr = 0.529177 A
H/6-31G, R = 3 A, ghost exponent b = 0.57593 A^-2
E0 = -13.55761 eV, E1 = 12.54267 eV
basis error E0-Eexact = 0.04808 eV
primitive a(A^-2)  d_j  S_j  f_j(eV)  d*S*f(eV)
  66.8901 0.01432 0.000463 -149.6281 -0.000991
  10.0897 0.10033 0.002255 -63.2050 -0.014301
  2.2859 0.34782 0.011430 -25.2588 -0.100422
  0.5759 0.66545 0.074893 -0.6143 -0.030614
<g|rho> by quadrature = -0.146328 eV
s0 = 0.054046, s1 = 0.073723, s2 = 0.008356
V0 = -0.146943 eV, |V1| = 1.64346 eV
<g|H|g> = 1.78303 eV, eps_g = 2.02854 eV
gap = 15.58615 eV
lam2 = 1.38535e-03 eV; lam exact = 1.39448e-03 eV = 5.12462e-05 hartree
mu = 0.28797 A^-2, limiting gap = 20.1405 eV
R(A) s0 lam(eV) lam/lam2-1 predicted lam/s0^2(eV) asympt(eV)
2 2.5354e-01 1.2776e-03 3.255e-02 3.153e-02 1.9875e-02 3.6342e-02
3 5.4046e-02 1.3945e-03 6.593e-03 6.551e-03 4.7741e-01 4.5252e-02
4 6.8032e-03 1.8794e-04 2.690e-04 2.690e-04 4.0606e+00 3.2038e+00
6 2.0951e-05 2.2584e-08 7.615e-09 7.615e-09 5.1451e+01 5.1257e+01
12 6.5183e-19 6.0513e-34 6.101e-35 6.101e-35 1.4242e+03 1.4242e+03
R = 30 A: dln(lam/s0^2)/dlnR = 4.0426; ratio to R^4 law = 0.9902
full ghost atom R = 3 A: lam2 = 1.44232e-03 eV, lam = 1.45292e-03 eV
full ghost atom R = 4 A: lam2 = 2.26358e-04 eV, lam = 2.26434e-04 eV
one Gaussian a = 1.0104 A^-2, b = 3.5711 A^-2, E0 = -11.5489 eV
  node R = 1.2541 A: s0 = 0.2188, lam = 4.9e-75 eV
  R = 2 A: s0 = 0.0323, lam = 7.0850e-03 eV
oscillator hw = 27.2114 eV, b = 1.0713 A^-2, R = 0.5 A
  exact a = 1.7855 A^-2: s0 = 0.8059, lam = 0.000e+00 eV
  detuned a = 1.4284 A^-2: s0 = 0.8449, lam = 2.346e-01 eV
He RHF/cc-pVDZ, R = 3 A, b = 1.0627 A^-2, E0 = -77.69287 eV
  |s0| = 0.00445, |F_ia| = 0.062140 eV
  F_aa = 12.1575 eV, e_i = -24.8752 eV
  J = 4.8003 eV, K = 3.42e-04 eV, 1/R = 4.7999 eV
  bare gap = 37.0327 eV, relaxed gap = 32.2334 eV
  lam2 bare = 2.0854e-04 eV, lam2 relaxed = 2.3959e-04 eV
  lam SCF = 2.3962e-04 eV = 8.8060e-06 hartree
OK
```
